**A spherical nanopore as an equivalent solid inclusion**

Under hydrostatic load, a spherical pore of radius R with surface area modulus k and no residual tension acts on an isotropic matrix like a solid inclusion of bulk modulus K_i = 4k/(3R). The matrix has bulk modulus K and shear modulus G; the surface has Lamé constants lam_s and mu_s, with k = lam_s + mu_s. The program asserts that finite-element fields around the pore agree with those around solid inclusions of two different shear moduli; the largest relative difference is 4.5e-08. It also asserts the composite-sphere modulus for positive, zero and negative k, the isolated-pore response, the radial stability limit and the thin-layer limit. Surface quadrature on the deformed geometry confirms that the averaged law holds for a non-spherical test displacement, while normal and tangential tractions in shear call for different inclusion moduli, -2 and 4 GPa. For R = 1 nm and k = 2 N/m the output gives K_i = 2.67 GPa, and at a porosity of 0.25 the composite modulus rises from 4.57 to 6.15 GPa. The program also sizes residual tension, finite layer thickness, a negative k, a cylindrical pore and trapped gas. For negative k it covers the radial response only: with lam_s = mu_s = -1 N/m an isolated pore of this size is unstable against non-radial deformations of its wall. The surface constants are assumed values, not data for a particular film.

## Program and output

```python
"""
Result under test: a spherical pore of radius R whose surface has area modulus k
and no residual tension acts under hydrostatic load like a solid inclusion of
bulk modulus K_i = 4 k / (3 R).

Symbols: K, G bulk and shear modulus of the matrix; E, nu its Young modulus and
Poisson ratio; lam_s, mu_s surface Lame constants, k = lam_s + mu_s; tau residual
surface tension; phi pore fraction; p external pressure.
Units: nm, GPa, N/m (1 N/m = 1 GPa nm), so no conversion factors enter.
The finite-element solver minimizes the energy of a radially deformed sphere with
a matrix energy quadratic in logarithmic strain; small loads give linear elasticity.
"""
import numpy as np
from scipy import constants

pi = np.pi


def surface_energy(u, R, k, tau):
    """Energy of the pore surface after a radial displacement u."""
    area0 = 4 * pi * R**2
    change = 4 * pi * (R + u)**2 - area0
    return tau * change + 0.5 * k * change**2 / area0


def equilibrium(r, bulk, shear, p, k=0.0, tau=0.0):
    """Newton minimization; r[0] > 0 is a pore surface, r[0] = 0 a solid centre."""
    h = np.diff(r)
    e = np.arange(len(h))
    lam = bulk - 2 * shear / 3
    u = np.zeros(len(r))
    for _ in range(40):
        grad = np.zeros(len(r))
        hess = np.zeros((len(r), len(r)))
        for x in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
            n = ((1 - x) / 2, (1 + x) / 2)
            rq = n[0] * r[:-1] + n[1] * r[1:]
            w = 2 * pi * rq**2 * h
            d = (-1 / h, 1 / h)
            m = (n[0] / rq, n[1] / rq)
            fr = 1 + d[0] * u[:-1] + d[1] * u[1:]
            ft = 1 + m[0] * u[:-1] + m[1] * u[1:]
            lr, lt = np.log(fr), np.log(ft)
            P = lam * (lr + 2 * lt) + 2 * shear * lr
            Q = 2 * lam * (lr + 2 * lt) + 4 * shear * lt
            Wrr = (lam + 2 * shear - P) / fr**2
            Wrt = 2 * lam / (fr * ft)
            Wtt = (4 * lam + 4 * shear - Q) / ft**2
            for i in (0, 1):
                grad[e + i] += w * (d[i] * P / fr + m[i] * Q / ft)
                for j in (0, 1):
                    hess[e + i, e + j] += w * (
                        d[i] * d[j] * Wrr + m[i] * m[j] * Wtt
                        + (d[i] * m[j] + m[i] * d[j]) * Wrt)
        if r[0] > 0:
            area0 = 4 * pi * r[0]**2
            a1 = 8 * pi * (r[0] + u[0])
            s = tau + k * (4 * pi * (r[0] + u[0])**2 / area0 - 1)
            grad[0] += s * a1
            hess[0, 0] += s * 8 * pi + k * a1**2 / area0
        outer = r[-1] + u[-1]
        grad[-1] += 4 * pi * p * outer**2
        hess[-1, -1] += 8 * pi * p * outer
        f = 0 if r[0] > 0 else 1
        step = np.linalg.solve(hess[f:, f:], -grad[f:])
        u[f:] += step
        if np.max(np.abs(step)) < 1e-11:
            return u, hess
    raise RuntimeError("no convergence of the energy minimization")


def linear_response(r, bulk, shear, k=0.0, dp=1e-3):
    """Displacement per unit pressure, from the odd part in the pressure."""
    up = equilibrium(r, bulk, shear, dp, k)[0]
    um = equilibrium(r, bulk, shear, -dp, k)[0]
    return (up - um) / (2 * dp)


def tangent_bulk(r, bulk, shear, k=0.0, tau=0.0, dp=1e-3):
    """-V dp/dV of the whole sphere at zero external pressure."""
    vol = [(r[-1] + equilibrium(r, bulk, shear, q, k, tau)[0][-1])**3
           for q in (-dp, 0.0, dp)]
    return -vol[1] * 2 * dp / (vol[2] - vol[0])


def inclusion_modulus(k, R):
    return 4 * k / (3 * R)


def composite_bulk(K, G, Ki, phi):
    return K + phi * (Ki - K) / (1 + (1 - phi) * (Ki - K) / (K + 4 * G / 3))


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# Example parameters
E, nu, phi, R = 12.0, 0.25, 0.25, 1.0
lam_s, mu_s = 1.0, 1.0
k = lam_s + mu_s
K = E / (3 * (1 - 2 * nu))
G = E / (2 * (1 + nu))
Ki = inclusion_modulus(k, R)
b = R * phi**(-1 / 3)
matrix = np.linspace(R, b, 301)

# Pore with surface energy against real solid inclusions of two shear moduli
u_pore = linear_response(matrix, K, G, k)
inner = np.linspace(0, R, 101)
whole = np.concatenate([inner[:-1], matrix])
n_in, n_out = len(inner) - 1, len(matrix) - 1
field_error = 0.0
for G_inc in (0.5, 9.0):
    bulk = np.concatenate([np.full(n_in, Ki), np.full(n_out, K)])
    shear = np.concatenate([np.full(n_in, G_inc), np.full(n_out, G)])
    u_inc = linear_response(whole, bulk, shear)[n_in:]
    field_error = max(field_error, np.max(np.abs(u_inc / u_pore - 1)))
assert field_error < 1e-5

# Bulk modulus of the composite sphere: positive, zero and negative k
fe_bulk = {}
for kk in (k, 0.0, -k):
    fe_bulk[kk] = tangent_bulk(matrix, K, G, kk)
    assert close(fe_bulk[kk],
                 composite_bulk(K, G, inclusion_modulus(kk, R), phi), 2e-4)

# Radius at which the pore is invisible under hydrostatic load
R_neutral = 4 * k / (3 * K)
assert close(tangent_bulk(matrix * R_neutral / R, K, G, k), K, 2e-4)

# Isolated pore: volume strain and limit of radial stability
far = np.geomspace(R, 20 * R, 401)
pore_compliance = (3 * K + 4 * G) / (K * (3 * Ki + 4 * G))
assert close(-3 * linear_response(far, K, G, k)[0] / R, pore_compliance, 1e-3)
for factor, stable in ((-0.98, True), (-1.02, False)):
    hess = equilibrium(far, K, G, 0.0, factor * G * R)[1]
    assert (np.linalg.eigvalsh(hess)[0] > 0) == stable

# General displacement of the surface: energy from the exact deformed geometry
xg, wg = np.polynomial.legendre.leggauss(40)
theta = np.arccos(xg)


def membrane_energy(ur, ut):
    def point(t):
        rho = (R + ur(t)) * np.sin(t) + ut(t) * np.cos(t)
        z = (R + ur(t)) * np.cos(t) - ut(t) * np.sin(t)
        return rho, z
    dt = 1e-4
    (r1, z1), (r2, z2) = point(theta - dt), point(theta + dt)
    e1 = np.hypot(r2 - r1, z2 - z1) / (2 * dt * R) - 1
    e2 = point(theta)[0] / (R * np.sin(theta)) - 1
    density = 0.5 * lam_s * (e1 + e2)**2 + mu_s * (e1**2 + e2**2)
    return 2 * pi * R**2 * np.sum(wg * density)


def virtual_work(f, g, a=1e-3):
    """Work of the tractions caused by displacement f on displacement g."""
    total = 0.0
    for s in (1, -1):
        for q in (1, -1):
            total += s * q * membrane_energy(
                lambda t: a * (s * f[0](t) + q * g[0](t)),
                lambda t: a * (s * f[1](t) + q * g[1](t)))
    return total / (4 * a * a)


def zero(t):
    return 0 * t


def one(t):
    return 1 + 0 * t


def bumpy_r(t):
    c = np.cos(t)
    return 0.4 + 0.7 * c - 0.5 * c**2 + 0.3 * c**3


def bumpy_t(t):
    c = np.cos(t)
    return np.sin(t) * (0.6 - 0.8 * c + c**2)


mean_normal = 0.5 * np.sum(wg * bumpy_r(theta))
mean_traction = virtual_work((bumpy_r, bumpy_t), (one, zero)) / (4 * pi * R**2)
assert close(mean_traction, 3 * Ki * mean_normal / R, 1e-4)


# Traceless uniform strain: shear moduli asked for by the two tractions
def shear_r(t):
    return R * (1.5 * np.cos(t)**2 - 0.5)


def shear_t(t):
    return -1.5 * R * np.cos(t) * np.sin(t)


strain_field = (shear_r, shear_t)
norm_r = 2 * pi * R * np.sum(wg * shear_r(theta)**2)
norm_t = 2 * pi * R * np.sum(wg * shear_t(theta)**2)
G_normal = virtual_work(strain_field, (shear_r, zero)) / (2 * norm_r)
G_tangent = virtual_work(strain_field, (zero, shear_t)) / (2 * norm_t)
assert close(G_normal, -(lam_s + mu_s) / R, 1e-4)
assert close(G_tangent, (lam_s + 3 * mu_s) / R, 1e-4)


# Surface as a real layer of thickness t lining the pore, same k
def layer_modulus(t, nu_c=0.25):
    E_c = 2 * k * (1 - nu_c) / t
    r = np.linspace(R - t, R, 201)
    return tangent_bulk(r, E_c / (3 * (1 - 2 * nu_c)), E_c / (2 * (1 + nu_c)))


dev = [layer_modulus(t) / Ki - 1 for t in (0.004 * R, 0.002 * R)]
assert abs(dev[1]) < 0.004 and 1.9 < dev[0] / dev[1] < 2.1
t_layer = 0.2
K_layer = layer_modulus(t_layer)

# Residual tension: stiffness of the surface alone, then with the matrix
tensions = (0.1, 0.3)
tension_rows = []
for tau in tensions:
    du = 1e-3 * R
    curvature = (surface_energy(du, R, k, tau) - 2 * surface_energy(0, R, k, tau)
                 + surface_energy(-du, R, k, tau)) / du**2
    Ki_surface = curvature / (12 * pi * R)
    assert close(Ki_surface, Ki + 2 * tau / (3 * R), 1e-5)
    shrink = equilibrium(matrix, K, G, 0.0, k, tau)[0][0] / R
    tension_rows.append((tau, 2 * tau / (3 * R), shrink,
                         composite_bulk(K, G, Ki_surface, phi),
                         tangent_bulk(matrix, K, G, k, tau)))


# Long cylindrical pore of the same radius under hydrostatic far load
def cylinder_compliance(ls, ms):
    """Unknowns: far in-plane strain, hole term C/R^2, axial strain."""
    lam = K - 2 * G / 3
    M = np.array([
        [2 * lam + 2 * G, 0, lam],
        [2 * lam, 0, lam + 2 * G],
        [2 * lam + 2 * G - (ls + 2 * ms) / R, -2 * G - (ls + 2 * ms) / R,
         lam - ls / R]])
    A, C, ez = np.linalg.solve(M, np.array([-1.0, -1.0, 0.0]))
    return -(2 * (A + C) + ez)


assert close(cylinder_compliance(0, 0), (5 - 4 * nu) / E, 1e-10)
cyl = cylinder_compliance(lam_s, mu_s)

# Worked chain for an isolated pore
p = 0.1
dV = -p * pore_compliance
u_R = R * dV / 3
areal = 2 * u_R / R
s_surf = k * areal
traction = 2 * s_surf / R
assert close(traction, Ki * dV, 1e-12)
to_eV_A3 = 1e9 * constants.angstrom**3 / constants.e
K_eff = composite_bulk(K, G, Ki, phi)
K_empty = composite_bulk(K, G, 0.0, phi)

print(f"matrix Young modulus E = {E:.1f} GPa, Poisson ratio = {nu:.2f}")
print(f"matrix bulk modulus K = {K:.3f} GPa, shear modulus G = {G:.3f} GPa")
print(f"pore radius R = {R:.2f} nm, porosity = {phi:.2f}")
print(f"surface constants lam_s = {lam_s:.2f}, mu_s = {mu_s:.2f} N/m")
print(f"area modulus k = {k:.2f} N/m")
print(f"inclusion modulus K_i = {Ki:.4f} GPa = {Ki * to_eV_A3:.5f} eV/A^3")
print(f"largest relative field difference, pore/inclusion = {field_error:.1e}")
print("isolated pore:")
print(f"  far pressure = {p:.2f} GPa")
print(f"  pore volume strain = {100 * dV:.3f} %")
print(f"  wall displacement = {u_R:.5f} nm")
print(f"  areal strain = {100 * areal:.3f} %")
print(f"  surface stress = {s_surf:.5f} N/m")
print(f"  radial stress at wall = {traction:.5f} GPa")
print(f"  radial stability limit k = {-G * R:.2f} N/m")
print("composite sphere:")
print(f"  K_eff with surface, formula = {K_eff:.4f} GPa")
print(f"  K_eff with surface, finite elements = {fe_bulk[k]:.4f} GPa")
print(f"  K_eff without surface elasticity = {K_empty:.4f} GPa")
print(f"  gain from the surface = {100 * (K_eff / K_empty - 1):.1f} %")
print(f"  neutral radius 4k/(3K) = {R_neutral:.4f} nm")
for radius in (0.5, 1.0, 2.0, 5.0):
    ki = inclusion_modulus(k, radius)
    print(f"  R = {radius:.1f} nm: K_i = {ki:.3f} GPa, "
          f"K_eff = {composite_bulk(K, G, ki, phi):.3f} GPa")
print("general load:")
print(f"  test shape, mean normal displacement = {mean_normal:.5f} nm")
print(f"  mean traction (linear coefficient) = {mean_traction:.4f} GPa")
print(f"  3 K_i <u_n>/R = {3 * Ki * mean_normal / R:.4f} GPa")
print(f"  shear modulus from normal traction = {G_normal:.3f} GPa")
print(f"  shear modulus from tangential traction = {G_tangent:.3f} GPa")
print("neglected effects:")
for tau, add, shrink, K_surf, K_full in tension_rows:
    print(f"  tension {tau:.1f} N/m: surface adds {add:.4f} GPa to K_i")
    print(f"    wall strain u/R = {100 * shrink:.2f} %")
    print(f"    K_eff, surface term only = {K_surf:.4f} GPa")
    print(f"    K_eff, with Hencky matrix = {K_full:.4f} GPa")
print(f"  layer {t_layer:.1f} nm thick: K_i = {K_layer:.4f} GPa, "
      f"change {100 * (K_layer / Ki - 1):.1f} %")
print(f"  opposite sign of k, radial response only: K_eff = {fe_bulk[-k]:.4f} GPa")
print(f"  pore compliance, sphere = {pore_compliance:.4f} 1/GPa")
print(f"  pore compliance, long cylinder = {cyl:.4f} 1/GPa")
print(f"  gas at 1 atm adds {constants.atm / 1e9:.2e} GPa to K_i")
print("every check passed")
```

Running it gives:

```
matrix Young modulus E = 12.0 GPa, Poisson ratio = 0.25
matrix bulk modulus K = 8.000 GPa, shear modulus G = 4.800 GPa
pore radius R = 1.00 nm, porosity = 0.25
surface constants lam_s = 1.00, mu_s = 1.00 N/m
area modulus k = 2.00 N/m
inclusion modulus K_i = 2.6667 GPa = 0.01664 eV/A^3
largest relative field difference, pore/inclusion = 4.5e-08
isolated pore:
  far pressure = 0.10 GPa
  pore volume strain = -1.985 %
  wall displacement = -0.00662 nm
  areal strain = -1.324 %
  surface stress = -0.02647 N/m
  radial stress at wall = -0.05294 GPa
  radial stability limit k = -4.80 N/m
composite sphere:
  K_eff with surface, formula = 6.1538 GPa
  K_eff with surface, finite elements = 6.1538 GPa
  K_eff without surface elasticity = 4.5714 GPa
  gain from the surface = 34.6 %
  neutral radius 4k/(3K) = 0.3333 nm
  R = 0.5 nm: K_i = 5.333 GPa, K_eff = 7.226 GPa
  R = 1.0 nm: K_i = 2.667 GPa, K_eff = 6.154 GPa
  R = 2.0 nm: K_i = 1.333 GPa, K_eff = 5.447 GPa
  R = 5.0 nm: K_i = 0.533 GPa, K_eff = 4.945 GPa
general load:
  test shape, mean normal displacement = 0.23333 nm
  mean traction (linear coefficient) = 1.8667 GPa
  3 K_i <u_n>/R = 1.8667 GPa
  shear modulus from normal traction = -2.000 GPa
  shear modulus from tangential traction = 4.000 GPa
neglected effects:
  tension 0.1 N/m: surface adds 0.0667 GPa to K_i
    wall strain u/R = -0.99 %
    K_eff, surface term only = 6.1856 GPa
    K_eff, with Hencky matrix = 6.2312 GPa
  tension 0.3 N/m: surface adds 0.2000 GPa to K_i
    wall strain u/R = -2.95 %
    K_eff, surface term only = 6.2483 GPa
    K_eff, with Hencky matrix = 6.3872 GPa
  layer 0.2 nm thick: K_i = 2.9756 GPa, change 11.6 %
  opposite sign of k, radial response only: K_eff = 2.0000 GPa
  pore compliance, sphere = 0.1985 1/GPa
  pore compliance, long cylinder = 0.2573 1/GPa
  gas at 1 atm adds 1.01e-04 GPa to K_i
every check passed
```
